# The amfX2C picture-change correction for atoms, tested on xenon, part 1

(Sections cited here and not found follow in the second part.)

**Definitions and conventions**

Hartree atomic units are used, with $c=1/\alpha=137.036$. The reference theory, called 4c, is no-pair Dirac–Coulomb Kohn–Sham theory with a point nucleus and the spin-unpolarised local density approximation (Slater exchange and VWN5 correlation). The functional has no exact exchange, so the two-electron term is the Hartree term alone. Every "error" below is a difference from the 4c result in the same basis, with the same functional, grid and occupations. It measures the two-component reduction and nothing else.

A spinor is written $r^{-1}\,(P\chi_{\kappa m},\ iQ\chi_{-\kappa m})$, with $\boldsymbol\sigma\cdot\mathbf l\,\chi_\kappa=-(\kappa+1)\chi_\kappa$ and $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\chi_\kappa=-\chi_{-\kappa}$. Here $\kappa=l$ for $j=l-\tfrac12$ and $\kappa=-l-1$ for $j=l+\tfrac12$, so $\kappa(\kappa+1)=l(l+1)$ in both cases. Inserting $(\boldsymbol\sigma\cdot\hat{\mathbf r})^2=1$ and using the Pauli product rule gives $\boldsymbol\sigma\cdot\mathbf p=\boldsymbol\sigma\cdot\hat{\mathbf r}\,(-i\partial_r+i\,\boldsymbol\sigma\cdot\mathbf l/r)$. Acting on $(P/r)\chi_\kappa$, the bracket gives $-i\,(P'+\kappa P/r)/r$ and the prefactor gives $-\chi_{-\kappa}$, so
$$\boldsymbol\sigma\cdot\mathbf p\,\frac{P}{r}\chi_\kappa=\frac{i}{r}\,(dP)\,\chi_{-\kappa},\qquad d=\frac{\partial}{\partial r}+\frac{\kappa}{r},\qquad d^\dagger=-\frac{\partial}{\partial r}+\frac{\kappa}{r}.$$
The same rule with $\kappa\to-\kappa$, applied to $iQ\chi_{-\kappa}/r$, gives $i\cdot i\,(Q'-\kappa Q/r)\chi_\kappa/r=(d^\dagger Q)\chi_\kappa/r$. With the rest energy subtracted, the radial equations in a local potential $V$ are
$$VP+c\,d^\dagger Q=\varepsilon P,\qquad c\,dP+(V-2c^2)Q=\varepsilon Q.\tag{1}$$

For each $\kappa$ the large component is expanded in $n$ Gaussians $r^{l+1}e^{-ar^2}$ and the small component in their images under $d$ (restricted kinetic balance). Each set is orthonormalised to real functions $P_a$ and $Q_b$, so all overlap matrices are unit matrices. For a local function $v(r)$ define
$$v^{LL}_{ab}=\int P_a\,v\,P_b\,dr,\qquad v^{SS}_{ab}=\int Q_a\,v\,Q_b\,dr,\qquad v^{(4)}=\begin{pmatrix}v^{LL}&0\\0&v^{SS}\end{pmatrix}.$$
The one-electron matrix is $h=(-Z/r)^{(4)}+\begin{pmatrix}0&cM\\cM^\dagger&-2c^2\end{pmatrix}$ with $M_{ab}=\int (dP_a)\,Q_b\,dr$, which equals $\int P_a\,d^\dagger Q_b\,dr$ by partial integration.

A shell $i$ of symmetry $\kappa$ holds $n_i\le 2|\kappa|$ electrons spread equally over $m$. Since $\sum_m|\chi_{\kappa m}|^2=2|\kappa|/4\pi$, the density is spherical, $4\pi r^2\rho=\sum_i n_i(P_i^2+Q_i^2)$. Density matrices are $D=\sum_i n_i c_ic_i^\dagger$, and a trace includes the sum over $\kappa$. The 4c energy and Kohn–Sham matrix are
$$E^{(4)}[D^{(4)}]=\operatorname{tr}hD^{(4)}+E_H[\rho]+E_{xc}[\rho],\qquad F^{(4)}=h+v_H^{(4)}+v_{xc}^{(4)},$$
with $E_H=\tfrac12(\rho|\rho)$ and $(f|g)=\iint f(\mathbf r)g(\mathbf r')/|\mathbf r-\mathbf r'|$.

**Exact decoupling and the two densities**

Let $C_+=(C_L;C_S)$ hold the upper $n$ eigenvectors of a $2n\times2n$ matrix $F$, so that $FC_+=C_+\varepsilon$ and $C_+^\dagger C_+=1$. Define
$$X=C_SC_L^{-1},\qquad R=(1+X^\dagger X)^{-1/2},\qquad U=\begin{pmatrix}R\\XR\end{pmatrix}.\tag{2}$$
Then $U^\dagger U=R(1+X^\dagger X)R=1$. Put $\tilde C=R^{-1}C_L$. It satisfies $U\tilde C=(C_L;XC_L)=C_+$, and $\tilde C^\dagger\tilde C=\tilde C^\dagger U^\dagger U\tilde C=C_+^\dagger C_+=1$. Multiplying the eigenvalue equation from the left by $U^\dagger$ gives
$$(U^\dagger FU)\,\tilde C=U^\dagger C_+\varepsilon=\tilde C\varepsilon.\tag{3}$$
The $n\times n$ matrix $U^\dagger FU$ has exactly the positive-energy spectrum of $F$. X2C-1e takes $U$ from $F=h$. The atomic mean-field scheme, amfX2C, takes it from the converged $F^{(4)}$.

Any $UO$ with orthogonal $O$ decouples equally well, but the corrections defined below compare transformed with untransformed quantities and do depend on $O$. The choice (2) is covariant: under orthogonal changes $O_L$ and $O_S$ of the two basis sets, $X\to O_S^\dagger XO_L$ and $R\to O_L^\dagger RO_L$, so $R$ is the same operator whichever orthonormalisation is used. In a non-orthogonal basis with overlaps $S_L$ and $S_S$, passing through the orthonormal basis generated by $S_L^{-1/2}$ gives $R=S_L^{-1/2}\,(S_L^{-1/2}\tilde SS_L^{-1/2})^{-1/2}S_L^{1/2}$ with $\tilde S=S_L+X^\dagger S_SX$.

A two-component density matrix $D$ defines two densities. The correct one, $\rho^{(4)}[D]$, is the 4c density of $UDU^\dagger$. The one that a two-component code evaluates cheaply, $\rho^{(2)}[D]$, contracts $D$ directly with the large-component functions $P_aP_b$. For any local $v$,
$$\int v\,\rho^{(4)}[D]=\operatorname{tr}U^\dagger v^{(4)}U\,D,\qquad\int v\,\rho^{(2)}[D]=\operatorname{tr}v^{LL}D.\tag{4}$$
The use of $\rho^{(2)}$ and $v^{LL}$ in place of $\rho^{(4)}$ and $U^\dagger v^{(4)}U$ in the Hartree and xc terms is the picture-change error that amfX2C corrects.

**What the picture change contains**

The second equation of (1) gives $Q=c\,(2c^2+\varepsilon-V)^{-1}dP$, so $X=d/2c+O(c^{-3})$ where $|\varepsilon-V|\ll2c^2$. Then $R=1-d^\dagger d/8c^2+O(c^{-4})$, and direct multiplication gives $d^\dagger d=-\partial_r^2+\kappa(\kappa+1)/r^2$. From (2), $U^\dagger v^{(4)}U=RvR+RX^\dagger vXR$, hence
$$U^\dagger v^{(4)}U-v=\frac{1}{4c^2}\Big[d^\dagger v\,d-\tfrac12\{d^\dagger d,v\}\Big]+O(c^{-4}).$$
The expectation value of the bracket in a real function $P$ is
$$\int v\Big[P'^2+\frac{2\kappa}{r}PP'+\frac{\kappa^2}{r^2}P^2+PP''-\frac{\kappa(\kappa+1)}{r^2}P^2\Big]dr=\int v\Big[\tfrac12(P^2)''+\frac{\kappa}{r}(P^2)'-\frac{\kappa}{r^2}P^2\Big]dr,$$
where $P'^2+PP''=\tfrac12(P^2)''$ and $2PP'=(P^2)'$ were used. For bounded smooth $v$ and $P\sim r^{l+1}$ the boundary terms vanish. Two partial integrations turn the first term into $\tfrac12v''P^2$. One turns the second into $-\kappa(v'/r-v/r^2)P^2$, whose last piece cancels the third term. What remains is $\int P^2(\tfrac12v''-\kappa v'/r)\,dr$, and $\nabla^2v=v''+2v'/r$ brings it to
$$U^\dagger v^{(4)}U-v=\frac{\nabla^2v}{8c^2}-\frac{(\kappa+1)}{4c^2}\frac{v'}{r}+O(c^{-4}).\tag{5}$$
Both sides are symmetric operators with equal expectation values for every $P$, so they are equal. The first term is of Darwin type and is the same for both $j$. The second is the spin–orbit term. For the Hartree potential, $\nabla^2v_H=-4\pi\rho$ and $v_H'=-N(r)/r^2$, with $N(r)$ the electron number inside $r$, so the two terms are $-\pi\rho/2c^2$ and $+(\kappa+1)N(r)/4c^2r^3$. The latter raises $j=l-\tfrac12$ and lowers $j=l+\tfrac12$. It has the form of the nuclear spin–orbit term with $Z$ replaced by $-N(r)$ and is therefore the screening of the nuclear spin–orbit coupling. A scheme that omits it overestimates splittings.

The density changes too. By (4) and (5), $\int v\,(\rho^{(4)}-\rho^{(2)})=\int\rho\,\nabla^2v/8c^2$ plus a spin–orbit sum. For a closed $l$ shell whose two partners share one radial function, which holds at leading order, that sum carries the factor $2l(l+1)+(2l+2)(-l)=0$. So $\rho^{(4)}-\rho^{(2)}=\nabla^2\rho/8c^2$ at order $c^{-2}$, and the Hartree potential of this difference is $-4\pi\rho/8c^2=-\pi\rho/2c^2$. The Darwin-type term thus appears twice in the Kohn–Sham matrix, once from the operator and once from the density.

Expansion (5) describes the content of the correction and is not a way to compute it. Its parameter is $(Z/c)^2$, which is $0.394^2=0.155$ for xenon, and the step $|\varepsilon-V|\ll2c^2$ fails for $r\lesssim Z/2c^2$. In a finite basis the anticommutator also contains a projection onto the span of the $P_a$. The program tests (5) for the Hartree potential of xenon with $c$ raised tenfold and the potential held fixed, and requires agreement within 2% of the sum of the magnitudes of the two terms. The deviations run from $1\times10^{-4}$ (3d$_{3/2}$) to $4\times10^{-3}$ (1s). At the physical $c$ the 1s value is $-1.247$ Eh against $-1.654$ Eh from (5), an overestimate by one third.

**The scheme**

Let $F_0$ and $D_0^{(4)}$ be the converged 4c solution of the free atom, $U$ the matrix (2) built from $F_0$, $\tilde h=U^\dagger hU$ and $D_0=U^\dagger D_0^{(4)}U$. The occupied orbitals lie in the range of $U$, so $UD_0U^\dagger=D_0^{(4)}$ and $\rho_0^{(4)}=\rho^{(4)}[D_0]$ is the 4c density. With $\rho_0^{(2)}=\rho^{(2)}[D_0]$, the extracted quantities are
$$\Delta^{2e}=U^\dagger v_H^{(4)}[\rho_0^{(4)}]\,U-v_H^{LL}[\rho_0^{(2)}],\qquad\Delta^{xc}=U^\dagger v_{xc}^{(4)}[\rho_0^{(4)}]\,U-v_{xc}^{LL}[\rho_0^{(2)}],\tag{6}$$
$$\Delta E_{xc}=E_{xc}[\rho_0^{(4)}]-E_{xc}[\rho_0^{(2)}],\qquad E_c=-\tfrac12\operatorname{tr}\Delta^{2e}D_0-\operatorname{tr}\Delta^{xc}D_0+\Delta E_{xc}.\tag{7}$$
With $\Delta=\Delta^{2e}+\Delta^{xc}$ the working equations are
$$F[D]=\tilde h+\Delta+v_H^{LL}\big[\rho^{(2)}[D]\big]+v_{xc}^{LL}\big[\rho^{(2)}[D]\big],\tag{8}$$
$$E[D]=\operatorname{tr}(\tilde h+\Delta)D+E_H\big[\rho^{(2)}[D]\big]+E_{xc}\big[\rho^{(2)}[D]\big]+E_c.\tag{9}$$
A change $\delta D$ alters $E_H+E_{xc}$ by $\int(v_H+v_{xc})\,\delta\rho^{(2)}=\operatorname{tr}(v_H^{LL}+v_{xc}^{LL})\,\delta D$, by (4). Hence $\delta E=\operatorname{tr}F[D]\,\delta D$: (8) is the derivative of (9). At self-consistency $E$ is stationary under orbital rotations, so only the explicit dependence on $n_i$ survives and $dE/dn_i=c_i^\dagger Fc_i=\varepsilon_i$, which is Janak's theorem.

**No error on the reference atom**

At $D=D_0$ the last two terms of (8) cancel the subtracted terms of (6), and $F[D_0]=U^\dagger(h+v_H^{(4)}+v_{xc}^{(4)})U=U^\dagger F_0U$. By (3) its eigenvalues are the 4c orbital energies and its occupied eigenvectors rebuild $D_0$, so $D_0$ is self-consistent. For the energy, (4) applied to (6) gives
$$\operatorname{tr}\Delta^{2e}D_0=(\rho_0^{(4)}|\rho_0^{(4)})-(\rho_0^{(2)}|\rho_0^{(2)})=2\big(E_H[\rho_0^{(4)}]-E_H[\rho_0^{(2)}]\big).\tag{10}$$
In $E[D_0]$ the constant (7) removes $\operatorname{tr}\Delta^{xc}D_0$ and half of $\operatorname{tr}\Delta^{2e}D_0$. The other half converts $E_H[\rho_0^{(2)}]$ into $E_H[\rho_0^{(4)}]$, and $\Delta E_{xc}$ does the same for $E_{xc}$. Since $\operatorname{tr}\tilde hD_0=\operatorname{tr}hD_0^{(4)}$, the result is $E[D_0]=E^{(4)}$.

This is an algebraic identity, valid at any $Z$ and in any basis. An amfX2C calculation on the atom from which the corrections came therefore checks the implementation and says nothing about the approximation. A remaining error exists only where the density matrix leaves $D_0$, and on an atom it is measured by changing the occupations.

**The remaining error off the reference**

Remove $\lambda$ electrons from one shell and keep $U$, $\Delta$ and $E_c$ of the neutral atom, so that $\delta D=D-D_0=O(\lambda)$. The intermediate functional $G[D]=E^{(4)}[UDU^\dagger]$ is the exact 4c energy restricted to the frozen range of $U$. Its self-consistent value is $E_{fr}$, and $E-E^{(4)}=(E-E_{fr})+(E_{fr}-E^{(4)})$.

For the first part, the one-electron terms $\operatorname{tr}\tilde hD$ are common, so
$$E[D]-G[D]=\operatorname{tr}\Delta D+E_{Hxc}\big[\rho^{(2)}[D]\big]-E_{Hxc}\big[\rho^{(4)}[D]\big]+E_c.$$
Both densities are linear in $D$. Expand each $E_{Hxc}$ about its reference density. The zeroth-order terms cancel by (7) and (10). The first-order terms are $\operatorname{tr}\Delta\,\delta D+\int v_{Hxc}[\rho_0^{(2)}]\,\delta\rho^{(2)}-\int v_{Hxc}[\rho_0^{(4)}]\,\delta\rho^{(4)}$, which vanish by (4) and (6). With $f_{xc}=d^2(\rho\epsilon_{xc})/d\rho^2$, the first surviving terms are
$$K[\delta D]=\tfrac12(\delta\rho^{(2)}|\delta\rho^{(2)})-\tfrac12(\delta\rho^{(4)}|\delta\rho^{(4)})+\tfrac12\!\int\! f_{xc}[\rho_0^{(2)}](\delta\rho^{(2)})^2-\tfrac12\!\int\! f_{xc}[\rho_0^{(4)}](\delta\rho^{(4)})^2.\tag{11}$$
The Hartree part is exact and the xc part omits terms cubic in $\delta\rho$. $K$ is the picture change of the response kernel and is of order $\lambda^2c^{-2}$. To pass from functionals to self-consistent values, let $\theta$ be orbital rotations away from the solution of $G$, with Hessian $H$, and let $g=\partial K/\partial\theta=O(\lambda c^{-2})$. Then $G+K=E_{fr}+K_0+g\cdot\theta+\tfrac12\theta H\theta$ is stationary at $\theta=-H^{-1}g$, with value $E_{fr}+K_0-\tfrac12gH^{-1}g$. The last term is also of order $\lambda^2$ but carries $c^{-4}$. So $E-E_{fr}=K[\delta D_{fr}]$ holds to leading order in the picture change and to second order in $\lambda$, provided $H$ is not singular.

The sign of the Hartree part follows from (5). To first order in $\delta\rho^{(4)}-\delta\rho^{(2)}$ it equals $-\int v_H[\delta\rho]\,(\delta\rho^{(4)}-\delta\rho^{(2)})$. For an unrelaxed hole in shell $i$, with one-electron density $\rho_i$ and enclosed charge $N_i(r)$, we have $\delta D=-\lambda c_ic_i^\dagger$ and $v_H[\delta\rho]=-\lambda v_H[\rho_i]$. The two minus signs cancel, and (4) and (5) give
$$K_H\approx\lambda^2\Big[\frac{\pi}{2c^2}\int\rho_i^2\,d^3r-\frac{\kappa+1}{4c^2}\Big\langle\frac{N_i(r)}{r^3}\Big\rangle_i\Big].\tag{12}$$
It is positive for s holes and for $j=l+\tfrac12$, and has a negative spin–orbit part for $j=l-\tfrac12$. Equation (12) is the picture change of the hole's interaction with itself. In Hartree–Fock theory with a hole in a single spinor, the Coulomb and exchange integrals $(ii|ii)$ cancel in each picture separately and this unrelaxed term is absent. In LDA the $f_{xc}$ terms of (11) take the place of exchange. They do not cancel this term, and their sign need not be opposite to that of $K_H$.

For the second part, evaluate $F^{(4)}$ at the frozen solution. Let $i$ be the occupied eigenvectors of its block in the range of $U$, and $p$ the eigenvectors of its block in the complementary, negative-energy space. The coupling $F_{pi}$ vanishes at $\lambda=0$ and is $O(\lambda)$. Mix $|i\rangle\to(1-\tfrac12t^2)|i\rangle+t|p\rangle$. The energy changes by $n_i[2tF_{pi}+t^2(\varepsilon_p-\varepsilon_i)]$, where Hartree and xc kernel terms of order $t^2$ are dropped against the gap $\varepsilon_i-\varepsilon_p\gtrsim2c^2$. The stationary point $t=F_{pi}/(\varepsilon_i-\varepsilon_p)$ is a maximum, because the coefficient of $t^2$ is negative, and it raises the energy by $n_iF_{pi}^2/(\varepsilon_i-\varepsilon_p)$. Therefore
$$E_{fr}-E^{(4)}\approx-\sum_i n_i\sum_p\frac{|F_{pi}|^2}{\varepsilon_i-\varepsilon_p}<0.\tag{13}$$
In the decoupled picture the off-diagonal block of a local potential is $X\,\delta v-\delta v\,X$ at leading order, which is $O(c^{-1})$. So (13) is $O(\lambda^2c^{-4})$, two powers of $c$ below (11). The total error of (9) is $O(\lambda^2)$ and is dominated by the kernel term, unless that term is small by cancellation.

**The half-trace energy**

By analogy with $E_H=\tfrac12\operatorname{tr}v_H^{LL}D$ one may evaluate, with the same orbitals from (8),
$$E_{1/2}[D]=\operatorname{tr}\tilde hD+\tfrac12\operatorname{tr}\Delta^{2e}D+E_H+E_{xc}+\Delta E_{xc}.$$
Subtracting (9) and inserting (7) gives $-\tfrac12\operatorname{tr}\Delta^{2e}D-\operatorname{tr}\Delta^{xc}D+\tfrac12\operatorname{tr}\Delta^{2e}D_0+\operatorname{tr}\Delta^{xc}D_0$, that is
$$E_{1/2}-E=-\operatorname{tr}\big(\tfrac12\Delta^{2e}+\Delta^{xc}\big)(D-D_0).\tag{14}$$
The two agree at $D_0$. Elsewhere $E_{1/2}$ has an error linear in $\lambda$, of order $c^{-2}$. Its derivative with respect to $D$ is not (8), so Janak's theorem fails for it and derivative formulas that rely on stationarity do not apply. The factor $\tfrac12$ belongs to a matrix that is linear in $D$, and $\Delta^{2e}$ is a constant.

**Scalar and spin–orbit parts**

If both $\kappa$ of a given $l$ use the same orthonormal $P_a$, the matrices $\Delta_\kappa$ can be averaged with their degeneracies:
$$\Delta_l=\frac{l\,\Delta_{\kappa=l}+(l+1)\,\Delta_{\kappa=-l-1}}{2l+1},\qquad\Delta^{SO}_\kappa=\Delta_\kappa-\Delta_l.\tag{15}$$
A term proportional to $\kappa+1$ averages to $l(l+1)+(l+1)(-l)=0$ and a $\kappa$-independent term is kept, so at order $c^{-2}$ (15) separates the two terms of (5). At higher order the separation is a convention. For s shells $\Delta^{SO}=0$. $\Delta_l$ is the part that a one-component code can carry. It does not remove the error made by spin-averaging $\tilde h$ itself, so the fixed-point identity is lost there, and no one-component calculation is made here. In the example below $\tilde h$ keeps its spin–orbit coupling throughout, so that only the content of $\Delta$ varies.

This part has defined the amfX2C scheme, shown that it reproduces the 4c result exactly on its reference atom, and shown that its error for a hole is quadratic in the number of electrons removed, whereas that of the half-trace energy is linear. What remains is the algorithm and its cost, the numerical test on xenon, and the scheme's stability and failure modes.
